# Paired UHF Natural Orbitals and the UNO-CAS Occupation Window

**Q.** You take a UHF determinant, add its α and β densities, diagonalize the sum, and expect the occupations to come in pairs adding up to two. The α and β orbitals were optimized separately. Why should their sum show any such order?

**A.** Because each spin density is a projector, and two projectors have a simple relative geometry. Let the determinant have $N_\alpha\ge N_\beta$ occupied real spatial orbitals, $\varphi_i$ for α and $\chi_j$ for β, in a space of $M$ orbitals. Each set is orthonormal in itself, but the two sets overlap. The spin densities are

$$P_\alpha=\sum_i|\varphi_i\rangle\langle\varphi_i|,\qquad P_\beta=\sum_j|\chi_j\rangle\langle\chi_j| .$$

The charge density operator is $P=P_\alpha+P_\beta$. Its eigenvectors are the charge natural orbitals, usually called unrestricted natural orbitals (UNOs), and its eigenvalues $n$ are their occupations. In an atomic-orbital basis with overlap matrix $S$, the equation reads $PSc=nc$. I shall use the operator form, in which $S$ is contained in the inner products.

**Q.** The overlap matrix between the two sets is generally full. Everything couples to everything.

**A.** It can be made diagonal without changing the state. Write $T_{ij}=\langle\varphi_i|\chi_j\rangle$ and take its singular value decomposition $T=U\Sigma V^T$, with $U$ and $V$ orthogonal and the diagonal entries $s_i\ge0$. Define

$$a_i=\sum_k\varphi_kU_{ki},\qquad b_j=\sum_l\chi_lV_{lj}.$$

Then

$$\langle a_i|b_j\rangle=(U^TTV)_{ij}=\Sigma_{ij}=s_i\delta_{ij}.$$

These are the corresponding orbitals. Orbital rotations within one spin multiply the determinant by $\det U\det V=\pm1$. They also leave the densities unchanged, because $UU^T=1$ and $VV^T=1$. Each $s_i$ is the overlap of two normalized functions, so $0\le s_i\le1$. The $N_\alpha-N_\beta$ surplus orbitals $a_k$ are orthogonal to every $b_j$.

**Q.** And now $P$ is diagonal?

**A.** It is reduced to blocks of two. Since $P_\alpha a_i=a_i$ and only $b_i$ among the β orbitals overlaps with $a_i$,

$$Pa_i=a_i+s_ib_i,\qquad Pb_i=s_ia_i+b_i .$$

Adding and subtracting these equations gives

$$P(a_i\pm b_i)=(1\pm s_i)(a_i\pm b_i).$$

The squared norm is $\langle a_i\pm b_i|a_i\pm b_i\rangle=1+1\pm2s_i$. For $s_i<1$ the normalized natural orbitals are therefore

$$g_i=\frac{a_i+b_i}{\sqrt{2(1+s_i)}},\qquad u_i=\frac{a_i-b_i}{\sqrt{2(1-s_i)}},$$

with occupations $1+s_i$ and $1-s_i$, whose sum is two. They are orthogonal, because $\langle a_i+b_i|a_i-b_i\rangle=1-s_i+s_i-1=0$. Different blocks are orthogonal because all their overlaps vanish. The letters $g$ and $u$ mean "sum" and "difference" here; no inversion symmetry is assumed.

**Q.** You have not accounted for the surplus α orbitals, nor for $s_i=1$, where your $u_i$ is zero divided by zero.

**A.** For a surplus orbital $P_\beta a_k=0$, so $Pa_k=a_k$ and its occupation is 1. There may be an odd number of these, so they need not come in twos.

If $s_i=1$, then $\|a_i-b_i\|^2=2-2s_i=0$. The two orbitals coincide, and they supply one natural orbital of occupation 2. The determinant singles out no partner for it. Every function orthogonal to all $a_i$ and $b_j$ has occupation 0, and one may call some such function the partner, but that is a choice. With $d$ coincident orbitals, the occupied functions span $N_\alpha+N_\beta-d$ dimensions, which leaves $M-N_\alpha-N_\beta+d$ zeros. The numbers of twos and zeros therefore generally differ.

The correct statement is that occupations strictly between 0 and 2 come in pairs $1\pm s_i$, apart from the $N_\alpha-N_\beta$ surplus ones at 1. A numerical check with three α and two β electrons in six orbitals gave 1.7158, 1.2089, 1, 0.7911, 0.2842 and 0. The outer fractional pair sums to $1.7158+0.2842=2$ and the inner one to $1.2089+0.7911=2$.

**Q.** Is the pairing perhaps an artefact of the corresponding-orbital construction? I should like to see it without choosing orbitals.

**A.** Use the spin density operator $D=P_\alpha-P_\beta$. Projectors satisfy $P_\alpha^2=P_\alpha$ and $P_\beta^2=P_\beta$, so

$$PD=P_\alpha-P_\alpha P_\beta+P_\beta P_\alpha-P_\beta,$$
$$DP=P_\alpha+P_\alpha P_\beta-P_\beta P_\alpha-P_\beta .$$

The mixed products cancel in the sum, leaving $PD+DP=2D$. If $Pv=nv$, then

$$P(Dv)=2Dv-DPv=(2-n)Dv .$$

Thus $D$ carries an orbital of occupation $n$ to one of occupation $2-n$, provided that $Dv$ is not zero. To see when it vanishes, expand the squares:

$$D^2=P-P_\alpha P_\beta-P_\beta P_\alpha,\qquad P^2=P+P_\alpha P_\beta+P_\beta P_\alpha .$$

Hence $D^2=2P-P^2$, and for normalized $v$ one has $\|Dv\|^2=n(2-n)$. This vanishes at $n=0$ and $n=2$ and nowhere between, which is where the pairing was found to stop.

For the orbitals above, $P_\alpha(a_i+b_i)=(1+s_i)a_i$ and $P_\beta(a_i+b_i)=(1+s_i)b_i$. Therefore $D(a_i+b_i)=(1+s_i)(a_i-b_i)$, and inserting the norms gives

$$Dg_i=(1+s_i)\sqrt{\frac{1-s_i}{1+s_i}}\,u_i=\sqrt{1-s_i^2}\,u_i .$$

The argument rests on both spin densities being projectors, as they are for a single determinant. It does not carry over to a general correlated wavefunction.

**Q.** A fractional occupation from a single determinant is odd in itself. What does it measure?

**A.** It measures how far the α and β orbitals of a pair have separated, and this also fixes the spin contamination. With $M_S=(N_\alpha-N_\beta)/2$, use $S^2=S_-S_++S_z(S_z+1)$. The expectation value of $S_-S_+$ is the squared norm of $S_+\Phi$, where $\Phi$ is the determinant.

The operator $S_+$ turns one β electron at a time into an α electron. If it acts on $b_j$, the new α orbital contributes only its part outside the occupied α space, $b_j-s_ja_j$. The squared norm of that part is $1-2s_j^2+s_j^2=1-s_j^2$. Terms with different $j$ lack different β orbitals and are orthogonal. Hence

$$\langle S^2\rangle=M_S(M_S+1)+\sum_{j=1}^{N_\beta}(1-s_j^2).$$

Both members of a pair have $n(2-n)=(1+s_j)(1-s_j)=1-s_j^2$, and each surplus orbital has $n(2-n)=1$. Summed over all natural orbitals, $\sum_k n_k(2-n_k)=2\sum_j(1-s_j^2)+2M_S$. Therefore

$$\langle S^2\rangle=M_S^2+\tfrac12\sum_kn_k(2-n_k).$$

**Q.** Now to the practical recipe. Pulay's UNO-CAS takes as active the orbitals with occupations between 0.02 and 1.98. Do you claim to derive those numbers?

**A.** No. The value 0.02 is a practical threshold. What can be derived is why the two limits belong together, what is lost at the threshold, and what a crossing signals in a model.

The limits are symmetric about 1, so a pair $1\pm s$ is either kept whole or dropped whole. With $k$ kept pairs and $q=N_\alpha-N_\beta$ surplus orbitals there are $2k+q$ active orbitals. Their occupations sum to $2k+q$, which is the number of active electrons. The remaining $N_\beta-k$ upper orbitals are doubly occupied, and the electron count closes:

$$2(N_\beta-k)+2k+q=N_\alpha+N_\beta .$$

An asymmetric window could activate a weakly occupied orbital while freezing the orbital from which its electrons should come.

**Q.** That justifies the symmetry, not the discarding. What do you throw away with a pair at 1.98 and 0.02?

**A.** Invert the definitions of $g$ and $u$, dropping the index:

$$a=\cos\theta\,g+\sin\theta\,u,\qquad b=\cos\theta\,g-\sin\theta\,u,$$

where $\cos^2\theta=(1+s)/2$ and $\sin^2\theta=(1-s)/2$, so that $s=\cos2\theta$. Let the first function in a product belong to the α electron and the second to the β electron. Then

$$ab=\cos^2\theta\,gg-\sin^2\theta\,uu+\sin\theta\cos\theta\,(ug-gu).$$

The first two terms are closed-shell singlets. The last changes sign when the spatial functions are exchanged, so it belongs to a symmetric spin function, a triplet with $M_S=0$. The weights are

$$w_{gg}=\cos^4\theta,\quad w_{uu}=\sin^4\theta,\quad w_{\rm trip}=2\sin^2\theta\cos^2\theta=\frac{1-s^2}{2}.$$

At the threshold $1-s=0.02$, so $\sin^2\theta=0.01$ and $\cos^2\theta=0.99$. The weights are 0.9801 for $gg$, 0.0001 for $uu$ and 0.0198 for the triplet. Dropping the pair means keeping $gg$ alone, which loses 0.0199 of the normalized pair function, nearly all of it triplet.

**Q.** With many electrons, can you simply multiply these pair weights?

**A.** Yes, for this determinant. Every configuration in the active space has the dropped $g_i$ doubly occupied and the dropped $u_i$ empty. These two functions occur only in $a_i$ and $b_i$. The projection therefore takes a factor $\cos\theta_i$ from $a_i$ and another from $b_i$. The kept $a_i$ and $b_i$, and the surplus orbitals, lie entirely in the active space and lose nothing. The retained weight is the squared norm,

$$W=\prod_{i\,\rm dropped}\cos^4\theta_i=\prod_{i\,\rm dropped}\left(\frac{1+s_i}{2}\right)^2 .$$

Each dropped pair multiplies $W$ by at least 0.9801. Many pairs near the threshold could still add up to a noticeable loss.

**Q.** You seem glad to lose the triplet part. Is it always contamination?

**A.** Not always. If all other electrons form closed shells, the spin of the pair is the spin of the molecule, and for a singlet target the triplet part is contamination. If another pair is also open, two local triplets can couple to a total singlet. Part of the discarded weight may then describe real spin polarization.

Nor does a small weight in the UHF determinant bound the correlation energy of the dropped pair. That has to be checked by calculation.

**Q.** Then why trust a UHF occupation to select the strongly correlated orbitals at all?

**A.** A model shows what it responds to. Take two sites, two electrons, hopping $-t$ with $t>0$, and repulsion $U>0$ when both electrons share a site. The bonding orbital $g$ has energy $-t$ and the antibonding orbital $u$ has $+t$. With $a$ and $b$ as above, each electron has hopping energy $-t\cos^2\theta+t\sin^2\theta=-ts$.

On the first site, $a$ has amplitude $(\cos\theta+\sin\theta)/\sqrt2$ and hence density $(1+\sin2\theta)/2$, while $b$ has $(1-\sin2\theta)/2$. On the second site the two densities are exchanged. The repulsion is therefore

$$2U\,\frac{(1+\sin2\theta)(1-\sin2\theta)}{4}=\frac{U}{2}\left(1-\sin^22\theta\right)=\frac{Us^2}{2},$$

and the total energy is

$$E(s)=-2ts+\tfrac12Us^2,\qquad \frac{dE}{ds}=-2t+Us .$$

For $U\le2t$ the slope is not positive anywhere in $0\le s\le1$, so the minimum is at $s=1$, the restricted solution. For $U>2t$ it is at $s=2t/U$; the second derivative $U$ is positive. The antibonding occupation $1-s$ is thus zero up to $U=2t$ and $1-2t/U$ beyond. It reaches 0.02 at $U/t=2/0.98=2.041$, only about 2% above the onset. In this model, crossing the threshold signals that the restricted solution has become unstable. The derivation assumed mirror-related $a$ and $b$; the numerical check minimized over both orbitals freely and found the same overlaps.

**Q.** And is the true antibonding occupation also 0.02 there?

**A.** No, it is several times larger. The exact singlet ground state mixes $gg$ and $uu$. In terms of the sites 1 and 2,

$$gg=\tfrac12(11+12+21+22),\qquad uu=\tfrac12(11-12-21+22).$$

Each has probability $1/2$ of double occupation, and the terms 11 and 22 couple them with strength $U/4+U/4=U/2$. The Hamiltonian is

$$H=\begin{pmatrix}-2t+U/2&U/2\\U/2&2t+U/2\end{pmatrix}.$$

For a symmetric two-level matrix with half-difference $2t$ and coupling $U/2$, the ground state has weight $\frac12[1-2t/\sqrt{4t^2+U^2/4}]$ on the upper level. That level holds two electrons in $u$, so the exact occupation is twice the weight:

$$n_u^{\rm exact}=1-\frac{4t}{\sqrt{16t^2+U^2}} .$$

| $U/t$ | $n_u$, UHF | $n_u$, exact |
|---|---|---|
| 1.500 | 0.000 | 0.064 |
| 2.041 | 0.020 | 0.109 |
| 3.000 | 0.333 | 0.200 |
| 6.000 | 0.667 | 0.445 |

UHF is too low near the onset and too high further on. Its occupation serves as a detector of symmetry breaking and is a poor estimate of the exact occupation. This suggests why a limit as small as 0.02 can be useful: in the dimer below the onset, weak correlation leaves the UHF occupation at zero instead of giving it a background value. In a molecule the weakly polarized pairs can have small nonzero UHF occupations, as the next example shows.

**Q.** Two sites are not a molecule. Show me one where the threshold could go wrong.

**A.** Take N₂ in the 6-31G basis, with the UHF solution followed inward from two atoms of opposite spin. The table lists the three largest occupations below 1 and the number of orbitals in the window.

| $R$ / Å | occupations below 1 | active |
|---|---|---|
| 2.0 | 0.861, 0.861, 0.556 | 6 |
| 1.6 | 0.658, 0.658, 0.133 | 6 |
| 1.4 | 0.457, 0.457, 0.017 | 4 |
| 1.2 | 0.154, 0.154, 0.002 | 4 |
| 1.1 | 0, 0, 0 | 0 |

The equal pair is what one expects for the two π bonds, and the third orbital for the σ bond; the program does not assign symmetries. The occupations depend on the basis. In cc-pVDZ the third value is 0.090 at 1.6 Å and 0.013 at 1.4 Å (0.086 and 0.013 in cc-pVTZ), and the equal pair at 1.2 Å is 0.119. The number of orbitals in the window does not change in these cases.

At 1.6 Å the choice is clear. The smallest kept value of $1-s$ is 0.133 and the largest dropped one is 0.0017, so any threshold between them selects the same six electrons in six orbitals. At 1.4 Å the third pair, at 0.017, falls just outside. Applying the window afresh at each distance would change the active space along the curve, and energies from different spaces do not join into one consistent curve. The size and character of the space should be chosen where the pairs are clearly open and then kept along the curve.

**Q.** At 1.6 Å, do your spin and weight formulas agree with these orbitals?

**A.** The overlaps that differ visibly from 1 are 0.34235 twice, 0.86737, 0.99826 and 0.99928. With $M_S=0$,

$$\langle S^2\rangle=2(1-0.34235^2)+(1-0.86737^2)+(1-0.99826^2)+(1-0.99928^2).$$

The terms are $1.7656+0.2477+0.0035+0.0014=2.018$, where a pure singlet would have zero (in cc-pVDZ the value is 1.93). The retained weight is

$$W=\left(\frac{1.99826}{2}\right)^2\left(\frac{1.99928}{2}\right)^2=0.9975 .$$

A direct sum over the determinants of the window space gives the same value. The window therefore removes about 0.25% of the UHF determinant.

**Q.** You said yourself that weight is not energy.

**A.** So compare energies. A complete active space configuration interaction (CASCI) in fixed UNOs allows every distribution of the active electrons over the active orbitals. CASSCF also optimizes the orbitals. In the notation (electrons, orbitals), at 1.6 Å:

| method | energy / hartree |
|---|---|
| RHF (saddle point) | −108.5516 |
| UHF | −108.7504 |
| CASCI(4,4) | −108.7638 |
| CASCI(6,6), window | −108.8445 |
| CASCI(8,8) | −108.8618 |
| CASSCF(6,6) | −108.8482 |

The RHF solution listed is unstable even among closed-shell determinants; a lower one lies at −108.5718 hartree. The other entries do not depend on it. Removing the weakest kept pair raises the energy by $108.8445-108.7638=0.0807$ hartree. Adding the strongest dropped pair lowers it by $108.8618-108.8445=0.0173$ hartree, between a fourth and a fifth as much. The order of importance agrees with the occupations. The second figure is not negligible, however, although that pair has a UHF occupation of only 0.0017. Dropped pairs still carry correlation energy, which a later treatment must supply. In cc-pVDZ the two differences are 0.0753 and 0.0183 hartree.

The window CASCI lies 0.0037 hartree above CASSCF of the same size (0.0050 in cc-pVDZ), so here the UNOs are close to optimal in energy without orbital optimization. For the lower orbitals of the window UHF gives 0.658, 0.658 and 0.133, and the CASCI gives 0.306, 0.306 and 0.104. UHF exaggerates the widely open equal pair by about a factor of two. For the third orbital the comparison depends on the basis: in cc-pVDZ the UHF and CASCI values are 0.090 and 0.091.

**Q.** And at 1.1 Å, where your window is empty?

**A.** There the recipe gives no active space. The UHF solution found has the RHF energy to the printed digits, all its overlaps are 1, and the pairing theorem has no fractional pair to act on. This does not show that correlation is absent: the dimer at $U/t=1.5$ has zero UHF occupation and an exact one of 0.064. One can take the size of the active space from a longer bond, use its orbitals as a starting guess and reoptimize them by CASSCF at the new geometry, or choose the space by another criterion.

The result also depends on which UHF solution has been found, since another solution can have other overlaps. The pairing holds for any UHF determinant, converged or not. Apart from the surplus orbitals at occupation 1, which always fall inside it, the usefulness of the window depends on the α and β orbitals having separated in the pairs that matter, and on a visible gap between the kept and dropped occupations.

## Calculated quantities

```
3 alpha + 2 beta, shared orbital False: occupations 1.7158 1.2089 1.0000 0.7911 0.2842 0.0000 <S^2> 2.1940
3 alpha + 2 beta, shared orbital True: occupations 2.0000 1.6756 1.0000 0.3244 0.0000 0.0000 <S^2> 1.2936
threshold pair: overlap s 0.9800, lost weight 0.019900
threshold pair: triplet weight 0.019800, double 0.000100
threshold pair: contribution to <S^2> 0.039600
dimer U/t 1.5000: antibonding occupation UHF 0.0000, exact 0.0637
dimer U/t 2.0408: antibonding occupation UHF 0.0200, exact 0.1092
dimer U/t 3.0000: antibonding occupation UHF 0.3333, exact 0.2000
dimer U/t 6.0000: antibonding occupation UHF 0.6667, exact 0.4453
N2 6-31G scan: R, E(UHF)-E(RHF), window orbitals, 4 largest occupations below 1
2.0 angstrom, -0.444850 hartree, 6, 0.8609 0.8609 0.5564 0.0026
1.8 angstrom, -0.325703 hartree, 6, 0.7835 0.7835 0.3724 0.0023
1.6 angstrom, -0.198813 hartree, 6, 0.6577 0.6577 0.1326 0.0017
1.4 angstrom, -0.087801 hartree, 4, 0.4566 0.4566 0.0170 0.0011
1.3 angstrom, -0.042222 hartree, 4, 0.3207 0.3207 0.0067 0.0009
1.2 angstrom, -0.009495 hartree, 4, 0.1537 0.1537 0.0024 0.0005
1.1 angstrom, 0.000000 hartree, 0, 0.0000 0.0000 0.0000 0.0000
1.0 angstrom, 0.000000 hartree, 0, 0.0000 0.0000 0.0000 0.0000
N2 at 1.6 angstrom: overlaps s 1.00000 1.00000 0.99928 0.99826 0.86737 0.34235 0.34235
upper occupations 2.00000 2.00000 1.99928 1.99826 1.86737 1.34235 1.34235
lower occupations 0.00000 0.00000 0.00072 0.00174 0.13263 0.65765 0.65765
UHF <S^2> 2.01818
window space: 6 electrons in 6 orbitals
UHF weight inside window space 0.997540
smallest kept 1-s 0.13263, largest dropped 1-s 0.00174
CASCI(4,4) energy -108.763786 hartree
CASCI(6,6) energy -108.844499 hartree
CASCI(8,8) energy -108.861825 hartree
RHF energy -108.551571 hartree
UHF energy -108.750384 hartree
CASSCF energy, window size -108.848229 hartree
cost of removing weakest kept pair 80.714 millihartree
gain from adding strongest dropped pair 17.325 millihartree
window CASCI above CASSCF 3.730 millihartree
window CASCI occupations 1.8960 1.6939 1.6939 0.3061 0.3061 0.1041
window UHF occupations   1.8674 1.3423 1.3423 0.6577 0.6577 0.1326
```
